# Choosing the Patch Radius for Shallow Donor Levels from Small Supercells: test program

```python
"""Shallow donor level from a small-cell potential patched into a large lattice.

Result under test: after removal of the periodic-image potential, the patch
  V(r<R) = V_cell + K*phi_cell - C - K*erf(r/(sqrt(2)*sigma))/r,  V(r>R) = -K/r
gives the isolated-donor level once R covers the short-range potential, while
a raw patch V_cell + constant has the error potential
  2*pi*K*(R^2-r^2)/(3*L^3) inside R.
Symbols: K = e^2/(4 pi eps0 eps), L = cell side, R = patch radius,
phi_cell = periodic potential of a unit Gaussian charge of width sigma,
C = alignment constant read at the cell corner. Energies in eV, lengths in nm;
zero of energy = host band edge. The host is a one-band simple cubic lattice.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.special import erf, erfc, ive

# ---------- parameters (rough, regime of a shallow donor in ZnO) ----------
mass, eps = 0.25, 8.5
site_volume = 0.0238                     # nm^3 per formula unit
a = site_volume ** (1 / 3)
k_scr, s_ion = 15.0, 0.10                # screening 1/nm, ion smearing nm
K0 = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9
K_true = K0 / eps
hb2m = sc.hbar ** 2 / (2 * sc.m_e * sc.e) * 1e18 / mass
t = hb2m / a ** 2
bohr = 2 * hb2m / K_true
rydberg = K_true / (2 * bohr)
FINE = 6                                 # fine grid points per lattice spacing


class Host:
    """Even-parity octant of a cubic box with hard walls."""

    def __init__(self, n, hops):
        self.n = n
        self.mats, self.vecs, vals = [], [], []
        for hop in hops:
            m = 2 * hop * np.eye(n)
            m -= hop * (np.eye(n, k=1) + np.eye(n, k=-1))
            m[0, 1] = m[1, 0] = -np.sqrt(2) * hop
            w, u = np.linalg.eigh(m)
            self.mats.append(m)
            self.vecs.append(u)
            vals.append(w)
        self.tsum = (vals[0][:, None, None] + vals[1][None, :, None]
                     + vals[2][None, None, :])
        i = np.arange(n)
        self.r = a * np.sqrt(i[:, None, None] ** 2 + i[None, :, None] ** 2
                             + i[None, None, :] ** 2)
        w1 = np.where(i == 0, 1.0, 2.0)
        self.mult = w1[:, None, None] * w1[None, :, None] * w1[None, None, :]

    def axis(self, m, x, d):
        n = self.n
        if d == 0:
            return (m @ x.reshape(n, -1)).reshape(n, n, n)
        if d == 1:
            return m @ x
        return (x.reshape(-1, n) @ m.T).reshape(n, n, n)

    def kinetic(self, x):
        return sum(self.axis(self.mats[d], x, d) for d in range(3))

    def inverse(self, x, kappa=0.05):
        for d in range(3):
            x = self.axis(self.vecs[d].T, x, d)
        x = x / (self.tsum + kappa)
        for d in range(3):
            x = self.axis(self.vecs[d], x, d)
        return x

    def ground(self, pot, guess=None, tol=3e-6, most=70):
        """Lowest level; the returned vector is psi*sqrt(multiplicity)."""
        n = self.n
        if guess is None:
            guess = np.exp(-self.r / bohr) * np.sqrt(self.mult)
        new = guess.ravel().copy()
        basis = np.empty((most, n ** 3))
        image = np.empty((most, n ** 3))
        h = np.zeros((most, most))
        for m in range(most):
            new /= np.linalg.norm(new)
            for _ in range(2):
                if m:
                    new -= (basis[:m] @ new) @ basis[:m]
                new /= np.linalg.norm(new)
            basis[m] = new
            cube = new.reshape(n, n, n)
            image[m] = (self.kinetic(cube) + pot * cube).ravel()
            h[m, :m + 1] = h[:m + 1, m] = basis[:m + 1] @ image[m]
            w, c = np.linalg.eigh(h[:m + 1, :m + 1])
            x = c[:, 0] @ basis[:m + 1]
            res = c[:, 0] @ image[:m + 1] - w[0] * x
            if np.linalg.norm(res) < tol:
                return w[0], x.reshape(n, n, n)
            new = self.inverse(res.reshape(n, n, n)).ravel()
        raise RuntimeError("eigensolver did not converge")


def smeared_coulomb(r, width):
    safe = np.where(r > 0, r, 1.0)
    return np.where(r > 0, erf(safe / (np.sqrt(2) * width)) / safe,
                    np.sqrt(2 / np.pi) / width)


def isolated(r):
    """Closed form of the isolated screened donor potential."""
    safe = np.where(r > 0, r, 1.0)
    b = k_scr * s_ion / np.sqrt(2)
    x = safe / (np.sqrt(2) * s_ion)
    yuk = np.exp(b * b) / (2 * safe) * (
        np.exp(-k_scr * safe) * erfc(b - x)
        - np.exp(k_scr * safe) * erfc(b + x))
    yuk0 = np.sqrt(2 / np.pi) / s_ion - k_scr * np.exp(b * b) * erfc(b)
    yuk = np.where(r > 0, yuk, yuk0)
    return -K_true * smeared_coulomb(r, s_ion) - K0 * (1 - 1 / eps) * yuk


def periodic(transform, N):
    """Zero-mean periodic potential on the fine grid of an N^3-site cell."""
    n = FINE * N
    g = 2 * np.pi * np.fft.fftfreq(n, d=a / FINE)
    g2 = (g[:, None, None] ** 2 + g[None, :, None] ** 2
          + g[None, None, :] ** 2)
    g2[0, 0, 0] = 1.0
    f = transform(g2)
    f[0, 0, 0] = 0.0
    return np.fft.ifftn(f).real * n ** 3 / (N * a) ** 3


def donor_transform(g2):
    return -4 * np.pi * K0 * np.exp(-g2 * s_ion ** 2 / 2) * (
        1 / (eps * g2) + (1 - 1 / eps) / (g2 + k_scr ** 2))


def analyse(v_fine, N, sigma=0.15, scale=1.0):
    """Read K and C from the cell data; return K, C, short part, residual."""
    phi = periodic(lambda g2: 4 * np.pi * np.exp(-g2 * sigma ** 2 / 2) / g2,
                   N)[::FINE, ::FINE, ::FINE]
    v = v_fine[::FINE, ::FINE, ::FINE]
    m = N // 2
    K = -(v[m, 0, 0] - v[m, m, m]) / (phi[m, 0, 0] - phi[m, m, m])
    K *= scale
    rest = v + K * phi
    C = rest[m, m, m]
    return K, C, rest - C, rest[m, 0, 0] - C


def tail(r, K):
    return -K / np.where(r > 0, r, a)


def corrected_patch(host, short, N, K, R, sigma=0.15):
    pot = tail(host.r, K)
    m = N // 2 + 1
    rr = host.r[:m, :m, :m]
    inner = short[:m, :m, :m] - K * smeared_coulomb(rr, sigma)
    pot[:m, :m, :m] = np.where(rr < R, inner, pot[:m, :m, :m])
    return pot


def raw_patch(host, v_fine, N, K, R):
    n = FINE * N
    x = np.fft.fftfreq(n) * N * a
    rf = np.sqrt(x[:, None, None] ** 2 + x[None, :, None] ** 2
                 + x[None, None, :] ** 2)
    shell = np.abs(rf - R) < 0.5 * a / FINE
    const = np.mean(-K / rf[shell] - v_fine[shell])
    pot = tail(host.r, K)
    m = N // 2 + 1
    rr = host.r[:m, :m, :m]
    inner = v_fine[::FINE, ::FINE, ::FINE][:m, :m, :m] + const
    pot[:m, :m, :m] = np.where(rr < R, inner, pot[:m, :m, :m])
    return pot


host = Host(48, (t, t, t))

# ---------- solver against the lattice Green-function integral ----------
bind = 0.5                               # binding in units of t
green = quad(lambda u: np.exp(-bind * u) * ive(0, 2 * u) ** 3, 0, np.inf,
             epsabs=1e-11, epsrel=1e-10, limit=300)[0]
well = np.zeros_like(host.r)
well[0, 0, 0] = -t / green
e_well, _ = host.ground(well)
assert abs(e_well / (-bind * t) - 1) < 1e-5

# ---------- isolated reference, Coulomb-only level and box size ----------
v_iso = isolated(host.r)
e_ref, psi = host.ground(v_iso)
big = Host(60, (t, t, t))
e_big, _ = big.ground(isolated(big.r))
assert abs(e_big - e_ref) < 5e-5
v_coul = -K_true * smeared_coulomb(host.r, s_ion)
e_coul, _ = host.ground(v_coul, psi)
assert abs(-e_coul / rydberg - 1) < 0.03
assert e_ref < e_coul

# ---------- small-cell data: image constant, alignment, K ----------
N, L = 8, 8 * a
cell = periodic(donor_transform, N)
K, C, short, flat = analyse(cell, N)
assert abs(K / K_true - 1) < 1e-4
yuk_int = -4 * np.pi * K0 * (1 - 1 / eps) / k_scr ** 2
S_point = yuk_int + 2 * np.pi * K_true * s_ion ** 2
alpha = (cell[0, 0, 0] - v_iso[0, 0, 0] + S_point / L ** 3) * L / K_true
assert abs(alpha - 2.8373) < 1e-3
C_formula = -(yuk_int + 2 * np.pi * K_true * (s_ion ** 2 - 0.15 ** 2)) / L ** 3
assert abs(C - C_formula) < 1e-5
R_last = 3.9 * a
inside = host.r < R_last
patched = corrected_patch(host, short, N, K, R_last)
patch_err = np.max(np.abs(patched - v_iso)[inside])
assert patch_err < 1e-5
K2, C2, short2, _ = analyse(cell, N, sigma=0.12)
patched2 = corrected_patch(host, short2, N, K2, R_last, sigma=0.12)
assert np.max(np.abs(patched2 - patched)) < 1e-5 and abs(C2 - C) > 1e-4

# ---------- levels of the small cell itself ----------
edge = []
for sign in (1, -1):
    ring = 2 * t * np.eye(N) - t * (np.eye(N, k=1) + np.eye(N, k=-1))
    ring[0, -1] = ring[-1, 0] = -t * sign
    one = np.eye(N)
    ham = (np.kron(np.kron(ring, one), one) + np.kron(np.kron(one, ring), one)
           + np.kron(np.kron(one, one), ring))
    ham += np.diag(cell[::FINE, ::FINE, ::FINE].ravel())
    edge.append(np.linalg.eigvalsh(ham)[0])
assert edge[1] - edge[0] > 5 * abs(e_ref)

# ---------- convergence with patch radius ----------
radii = np.array([0.5, 1.2, 1.6, 1.9, 2.1, 2.6, 3.1, 3.9]) * a
e_cor, e_raw, raw_vec = [], [], []
for R in radii:
    e_cor.append(host.ground(corrected_patch(host, short, N, K, R), psi)[0])
    e, vec = host.ground(raw_patch(host, cell, N, K, R), psi)
    e_raw.append(e)
    raw_vec.append(vec)
e_cor, e_raw = np.array(e_cor), np.array(e_raw)
err_cor, err_raw = e_cor - e_ref, e_raw - e_ref
assert np.all(np.diff(err_cor) < 1e-6) and np.all(err_cor > -1e-6)
assert abs(err_cor[-1]) < 1e-5
best = int(np.argmin(np.abs(err_raw)))
assert 0 < best < len(radii) - 1
assert err_raw[-1] > 3 * abs(err_raw[best])

# first-order truncation law at the third radius
outside = host.r > radii[2]
trunc = -np.sum((psi ** 2 * (v_iso - tail(host.r, K_true)))[outside])
assert abs(trunc / err_cor[2] - 1) < 0.05


def curvature_error(vec, R, side):
    """Level error from the quadratic image potential inside R."""
    dv = np.where(host.r < R, 2 * np.pi * K_true * (R ** 2 - host.r ** 2)
                  / (3 * side ** 3), 0.0)
    return np.sum(psi * dv * vec) / np.sum(psi * vec)


# ---------- cell-size dependence at nearly the inscribed radius ----------
size_rows = []
for M in (6, 8, 10):
    R = (M / 2 - 0.1) * a
    if M == N:
        ec, er, vec = e_cor[-1], e_raw[-1], raw_vec[-1]
    else:
        data = periodic(donor_transform, M)
        KM, _, shortM, _ = analyse(data, M)
        ec = host.ground(corrected_patch(host, shortM, M, KM, R), psi)[0]
        er, vec = host.ground(raw_patch(host, data, M, KM, R), psi)
    law = curvature_error(vec, R, M * a)
    assert abs(law / (er - e_ref) - 1) < 0.10
    assert abs(ec - e_ref) < 1e-4
    size_rows.append((M, M * a, R, ec - e_ref, er - e_ref, law))
assert size_rows[0][4] < size_rows[1][4] < size_rows[2][4]

# ---------- dielectric constant too large by 10 percent ----------
Kw, _, shortw, flatw = analyse(cell, N, scale=1 / 1.1)
e_wrong = [host.ground(corrected_patch(host, shortw, N, Kw, R), psi)[0]
           for R in (radii[5], radii[7])]
assert abs(e_wrong[1] - e_ref) > 3 * abs(e_wrong[1] - e_wrong[0])
assert abs(flatw) > 100 * abs(flat)

# ---------- size of neglected effects ----------
aniso = Host(48, (t, t, t / 1.1))
e_aniso, _ = aniso.ground(v_iso, psi)
e_core, _ = host.ground(v_iso + 0.1 * (v_iso - v_coul), psi)
eps_inf, phonon = 3.7, 0.072             # rough values
ry_h = sc.physical_constants["Rydberg constant times hc in eV"][0]
frohlich = np.sqrt(ry_h * mass / phonon) * (1 / eps_inf - 1 / eps)
temp, doping = 300.0, 1e17
kT = sc.k * temp / sc.e
Nc = 2 * (mass * sc.m_e * sc.k * temp
          / (2 * np.pi * sc.hbar ** 2)) ** 1.5 * 1e-6
q = Nc / 2 * np.exp(e_ref / kT)
ionised = (-q + np.sqrt(q * q + 4 * q * doping)) / 2 / doping
mott = (0.25 / (bohr * 1e-7)) ** 3

# ---------- output ----------
print(f"electron mass {mass} m_e; dielectric constant {eps}")
print(f"site volume {site_volume} nm^3; lattice spacing {a:.4f} nm")
print(f"screening wavenumber {k_scr} 1/nm; ion smearing {s_ion} nm")
print(f"hopping t {t:.4f} eV; K {K_true:.5f} eV nm")
print(f"hydrogenic radius {bohr:.3f} nm; binding {1e3*rydberg:.2f} meV")
print(f"one-site well: depth {t/green:.4f} eV, level {e_well:.6f} eV")
print(f"  level from Green-function integral {-bind*t:.6f} eV")
print(f"host octant 48^3 sites, half-width {48*a:.2f} nm")
print(f"Coulomb-only lattice level {1e3*e_coul:.3f} meV")
print(f"isolated-donor reference level {1e3*e_ref:.3f} meV")
print(f"level change in 60^3 octant {1e3*(e_big-e_ref):.4f} meV")
print(f"density at donor {psi[0,0,0]**2/a**3:.4f} 1/nm^3; "
      f"hydrogenic {1/(np.pi*bohr**3):.4f} 1/nm^3")
print(f"donor-site potential {v_iso[0,0,0]:.3f} eV")
print(f"small cell {N}^3 sites, side L {L:.4f} nm")
print(f"image constant alpha {alpha:.5f}; K*alpha/L {1e3*K*alpha/L:.2f} meV")
print(f"dielectric constant read from cell {K0/K:.5f}")
print(f"alignment C: sigma 0.15 nm {1e3*C:.3f} meV, "
      f"sigma 0.12 nm {1e3*C2:.3f} meV")
print(f"C from integral formula, sigma 0.15 nm {1e3*C_formula:.3f} meV")
print(f"largest patched-potential error, r<R {1e6*patch_err:.3f} ueV")
print(f"small-cell level: zone centre {1e3*edge[0]:.1f} meV, "
      f"zone corner {1e3*edge[1]:.1f} meV")
print("R/a   R(nm)   corrected E, error (meV)   raw E, error (meV)")
for R, ec, er in zip(radii, e_cor, e_raw):
    print(f"{R/a:.1f}  {R:.4f}  {1e3*ec:9.4f} {1e3*(ec-e_ref):8.4f}"
          f"  {1e3*er:9.4f} {1e3*(er-e_ref):8.4f}")
print(f"truncation law at R/a=1.6: {1e3*trunc:.4f} meV")
print("sites/side  L(nm)  R(nm)  corrected, raw, raw-law errors (meV)")
for M, side, R, dc, dr, law in size_rows:
    print(f"{M:2d}  {side:.3f}  {R:.3f}  {1e3*dc:8.4f} {1e3*dr:8.4f}"
          f" {1e3*law:8.4f}")
print(f"dielectric constant 10% high: level {1e3*e_wrong[0]:.3f} meV "
      f"at R/a=2.6, {1e3*e_wrong[1]:.3f} meV at 3.9")
print(f"face-corner residual: fitted {1e3*flat:.6f} meV, "
      f"10% high {1e3*flatw:.3f} meV")
print(f"mass 10% heavier on one axis: shift {1e3*(e_aniso-e_ref):.3f} meV")
print(f"short-range potential 10% stronger: shift "
      f"{1e3*(e_core-e_ref):.3f} meV")
print(f"rough high-frequency constant {eps_inf}, phonon {1e3*phonon:.0f} meV")
print(f"Frohlich coupling {frohlich:.3f}; polaron scale coupling/6 * binding "
      f"{1e3*frohlich/6*abs(e_ref):.2f} meV")
print(f"kT at {temp:.0f} K {1e3*kT:.2f} meV; band density {Nc:.3e} cm^-3")
print(f"ionised fraction at {doping:.0e} cm^-3: {ionised:.3f}")
print(f"donor-overlap (Mott) density scale {mott:.2e} cm^-3")
print("finished without a failed check")
```

Running it gives:

```
electron mass 0.25 m_e; dielectric constant 8.5
site volume 0.0238 nm^3; lattice spacing 0.2876 nm
screening wavenumber 15.0 1/nm; ion smearing 0.1 nm
hopping t 1.8419 eV; K 0.16941 eV nm
hydrogenic radius 1.799 nm; binding 47.08 meV
one-site well: depth 9.5005 eV, level -0.920948 eV
  level from Green-function integral -0.920948 eV
host octant 48^3 sites, half-width 13.81 nm
Coulomb-only lattice level -47.002 meV
isolated-donor reference level -54.074 meV
level change in 60^3 octant -0.0003 meV
density at donor 0.1855 1/nm^3; hydrogenic 0.0547 1/nm^3
donor-site potential -3.646 eV
small cell 8^3 sites, side L 2.3012 nm
image constant alpha 2.83730; K*alpha/L 208.88 meV
dielectric constant read from cell 8.49996
alignment C: sigma 0.15 nm 6.915 meV, sigma 0.12 nm 6.207 meV
C from integral formula, sigma 0.15 nm 6.915 meV
largest patched-potential error, r<R 0.627 ueV
small-cell level: zone centre -16.9 meV, zone corner 619.8 meV
R/a   R(nm)   corrected E, error (meV)   raw E, error (meV)
0.5  0.1438   -51.9252   2.1484   -49.3664   4.7072
1.2  0.3452   -53.6439   0.4297   -52.6653   1.4083
1.6  0.4602   -54.0107   0.0629   -53.6276   0.4460
1.9  0.5465   -54.0534   0.0202   -53.7688   0.3049
2.1  0.6041   -54.0615   0.0121   -53.7410   0.3326
2.6  0.7479   -54.0734   0.0002   -53.3734   0.7002
3.1  0.8917   -54.0738  -0.0002   -52.6804   1.3932
3.9  1.1218   -54.0740  -0.0004   -50.6960   3.3776
truncation law at R/a=1.6: 0.0634 meV
sites/side  L(nm)  R(nm)  corrected, raw, raw-law errors (meV)
 6  1.726  0.834   -0.0293   2.4154   2.4028
 8  2.301  1.122   -0.0004   3.3776   3.3090
10  2.876  1.409   -0.0000   4.1214   4.0908
dielectric constant 10% high: level -45.923 meV at R/a=2.6, -46.374 meV at 3.9
face-corner residual: fitted 0.000000 meV, 10% high -4.725 meV
mass 10% heavier on one axis: shift -2.396 meV
short-range potential 10% stronger: shift -1.352 meV
rough high-frequency constant 3.7, phonon 72 meV
Frohlich coupling 1.049; polaron scale coupling/6 * binding 9.45 meV
kT at 300 K 25.85 meV; band density 3.137e+18 cm^-3
ionised fraction at 1e+17 cm^-3: 0.727
donor-overlap (Mott) density scale 2.68e+18 cm^-3
finished without a failed check
```
